# Temperature Scaling of the Radiative Coefficient for Nondegenerate Carriers

A device model that takes a radiative coefficient fitted at 300 K and uses it unchanged at 400 K overestimates the emission of a bulk region by a factor \((4/3)^{3/2}=1.54\), at given carrier densities, if the carriers are nondegenerate and uncorrelated and the emission rate of a matched pair does not change with temperature. Carrying the bulk exponent over to a thin quantum well gives another error, because the exponent depends on the number of free dimensions. Both errors then pass into the computed efficiency and carrier lifetime. The law below removes them within a stated model and shows which real effects change the exponent.

## Model and result

Carriers move freely in \(d=1,2,3\) dimensions. The conduction and hole bands are isotropic and parabolic, with masses \(m_e\) and \(m_h\), extrema at the same wavevector and spin degeneracy two. For \(d<3\), one subband of each kind is occupied. Electrons and holes share a temperature \(T\) but may have separate quasi-Fermi levels. Both are nondegenerate: every occupation is much smaller than one.

Emission is vertical. An electron at \(\mathbf k\) can fill an empty valence state at the same \(\mathbf k\), the photon wavevector being neglected. Let \(W_0\) be its emission rate when both valence spin states at \(\mathbf k\) are empty. This rate is taken independent of \(\mathbf k\) and \(T\), as are the masses. Coulomb attraction is omitted at first.

Define \(B_d\) by \(R=B_d np\), where \(R\) is the gross spontaneous emission rate and all densities are per \(d\)-dimensional volume. Then

\[
B_d=\frac{W_0}{2}\Lambda^d,\qquad
\Lambda=\left[\frac{2\pi\hbar^2}{(m_e+m_h)k_BT}\right]^{1/2},
\]

so that \(B_d\propto T^{-d/2}\). The units of \(B_3\), \(B_2\) and \(B_1\) are cm³/s, cm²/s and cm/s.

## Derivation

Measure each kinetic energy from its own band edge. The occupations are

\[
f_e=z_e e^{-\hbar^2k^2/2m_ek_BT},\qquad
f_h=z_h e^{-\hbar^2k^2/2m_hk_BT},
\]

where \(f_h\) is the probability that a valence state is empty. The fugacities \(z_e,z_h\ll1\) contain the quasi-Fermi levels. Summing over two spins gives

\[
n=2z_e\int\frac{d^dk}{(2\pi)^d}\,e^{-\hbar^2k^2/2m_ek_BT}.
\]

The integral is a product of \(d\) Gaussians. With \(a=\hbar^2/(2m_ek_BT)\), each contributes

\[
\frac1{2\pi}\int_{-\infty}^{\infty}e^{-ak^2}dk
=\frac1{2\pi}\sqrt{\frac{\pi}{a}}
=\left(\frac{m_ek_BT}{2\pi\hbar^2}\right)^{1/2}.
\]

Therefore

\[
n=2z_e\left(\frac{m_ek_BT}{2\pi\hbar^2}\right)^{d/2},\qquad
p=2z_h\left(\frac{m_hk_BT}{2\pi\hbar^2}\right)^{d/2}.
\]

For the emission rate, each of the two electron spin states contributes \(W_0f_ef_h\), since \(W_0\) already includes the sum over valence spins:

\[
R=2W_0\int\frac{d^dk}{(2\pi)^d}\,f_ef_h .
\]

The exponents add. With \(1/m_r=1/m_e+1/m_h\), the same Gaussian integral gives

\[
R=2W_0z_ez_h\left(\frac{m_rk_BT}{2\pi\hbar^2}\right)^{d/2}.
\]

Dividing by \(np\) cancels both fugacities and leaves \(2/4=1/2\):

\[
B_d=\frac{W_0}{2}
\left(\frac{m_r}{m_em_h}\,\frac{2\pi\hbar^2}{k_BT}\right)^{d/2}.
\]

Since \(m_r=m_em_h/(m_e+m_h)\), the mass ratio is \(1/(m_e+m_h)\), which is the stated result. Direct sums over \(\mathbf k\) states at 200 and 400 K, with Fermi functions at fugacity \(10^{-7}\), give exponents −0.50000, −1.00000 and −1.50000 for \(d=1,2,3\).

What is held fixed matters. At fixed fugacities \(R\) grows as \(T^{d/2}\), but \(np\) grows as \(T^d\). At fixed densities, \(R\) falls as \(T^{-d/2}\).

The total mass has a direct meaning. A hole left at \(\mathbf k\) carries wavevector \(-\mathbf k\), so a vertical transition needs a pair of total wavevector \(\mathbf K=0\). The kinetic energy of a pair separates into \(\hbar^2K^2/2(m_e+m_h)\) and a relative part. The normalized distribution of \(\mathbf K\) is

\[
\left(\frac{\Lambda}{2\pi}\right)^d
e^{-\hbar^2K^2/2(m_e+m_h)k_BT}.
\]

Its value at \(\mathbf K=0\) falls as \(T^{-d/2}\), because heating spreads the pairs over more total momenta. If the photon has wavevector \(\mathbf q\) along the free dimensions, the condition becomes \(\mathbf K=\mathbf q\), and \(B_d\) acquires the factor \(e^{-\hbar^2q^2/2(m_e+m_h)k_BT}\).

## The emission rate from the band parameters

In Hartree atomic units, take a medium of constant refractive index \(n_r\) and volume \(V\). The coupling is \(\mathbf A\cdot\mathbf p/c\). A mode of vector-potential amplitude \(A_0\) and photon number \(N\) has field energy \(n_r^2\omega^2A_0^2V(N+\tfrac12)/(2\pi c^2)\). Setting this equal to \(\omega(N+\tfrac12)\) gives \(A_0^2=2\pi c^2/(n_r^2\omega V)\). The squared matrix element for emission into an empty mode of polarization \(\mathbf e\) is then \(2\pi|\mathbf e\cdot\mathbf p|^2/(n_r^2\omega V)\).

Since \(q=n_r\omega/c\), there are \(Vn_r^3\omega^2\,d\Omega/(2\pi c)^3\) modes per unit frequency and polarization. The golden rule gives

\[
W=2\pi\,\frac{n_r^3\omega^2}{(2\pi c)^3}\,
\frac{2\pi}{n_r^2\omega}
\int d\Omega\sum_{\mathbf e}|\mathbf e\cdot\mathbf p|^2 .
\]

The two polarizations span the plane normal to \(\mathbf q\), so their sum is \(|\mathbf p|^2-|\hat{\mathbf q}\cdot\mathbf p|^2\). The angular average of the second term is \(|\mathbf p|^2/3\), and the integral is \(8\pi|\mathbf p|^2/3\). Hence

\[
W=\frac{4n_r\omega|\mathbf p|^2}{3c^3}.
\]

For a zinc-blende crystal let \(P\) be the magnitude of the momentum element between the s-like conduction state and one p-like valence orbital. The Kane energy is \(E_P=2P^2\). With the spin axis along \(\mathbf k\), the heavy-hole states are \((X+iY)\!\uparrow\!/\sqrt2\) and \((X-iY)\!\downarrow\!/\sqrt2\). A spin-up electron couples to the first, with strength \(P^2/2\) from each of \(x\) and \(y\), hence \(P^2\) in total. A spin-down electron couples equally to the second. For a superposition \(a\!\uparrow+\,b\!\downarrow\) the total is \((|a|^2+|b|^2)P^2=P^2\). Thus

\[
W_0=\frac{4n_r\omega P^2}{3c^3},\qquad P^2=\frac{E_P}{2}.
\]

## Worked example: bulk GaAs

Take rough values for GaAs: \(m_e=0.067\,m_0\), \(m_h=0.50\,m_0\), gap 1.42 eV, \(E_P=25\) eV and \(n_r=3.6\). Setting \(\omega\) to the gap gives \(1.42/27.21=0.0522\) a.u., and \(P^2=0.4594\) a.u. With \(c=137.04\) a.u.,

\[
W_0=\frac{4(3.6)(0.0522)(0.4594)}{3(137.04)^3}
=4.47\times10^{-8}\ \text{a.u.},
\]

or \(1.848\times10^9\ \mathrm{s^{-1}}\). At 300 K the total mass \(0.567\,m_0\) gives \(\Lambda=5.715\) nm, and

\[
B_3=\tfrac12(1.848\times10^9\,\mathrm{s^{-1}})
(5.715\times10^{-7}\,\mathrm{cm})^3
=1.73\times10^{-10}\ \mathrm{cm^3/s}.
\]

The same formula gives \(3.17\times10^{-10}\) cm³/s at 200 K and \(1.12\times10^{-10}\) cm³/s at 400 K.

For \(n=p=10^{17}\ \mathrm{cm^{-3}}\) at 300 K, \(R=1.73\times10^{24}\ \mathrm{cm^{-3}s^{-1}}\). If radiative recombination is the sole loss, \(dn/dt=-B_3n^2\), so

\[
n(t)=\frac{n(0)}{1+B_3n(0)t}.
\]

In this free-carrier model the initial lifetime \(1/(B_3n)\) is 58 ns, and the density halves in that time. This is much longer than \(1/W_0=0.541\) ns because an electron rarely finds a matching hole: \(R/n=W_0(p\Lambda^3/2)\), and \(p\Lambda^3/2\) is about 0.009.

## Two degenerate limits

Since \(f_h\le1\), the rate cannot exceed \(W_0n\); since \(f_e\le1\), it cannot exceed \(W_0p\). The law \(B_d\propto T^{-d/2}\) must therefore fail at the latest when \(p\Lambda^d/2\) or \(n\Lambda^d/2\) approaches one, near \(10^{19}\ \mathrm{cm^{-3}}\) in the example at 300 K.

If \(n=p\) and both gases are at zero temperature, equal spin degeneracies give equal Fermi wavevectors. Both occupations are one inside the same sphere, so

\[
R=2W_0\int_{k<k_F}\frac{d^dk}{(2\pi)^d}=W_0n,\qquad
\frac{R}{np}=\frac{W_0}{n}.
\]

The coefficient now depends on density and not on temperature.

The same expression holds for strongly degenerate electrons with dilute holes, provided the electron states are filled at all wavevectors that holes occupy appreciably. Then \(f_e\approx1\) in the integral and \(R\approx W_0p\). Thermal holes reach \(\hbar^2k^2\sim m_hk_BT\), so the electron Fermi energy must greatly exceed about \((m_h/m_e)k_BT\). For heavy holes this is far stricter than ordinary degeneracy.

In the example, Fermi statistics multiply \(B_3\) by 0.987 at \(n=p=10^{17}\ \mathrm{cm^{-3}}\) and by 0.884 at \(10^{18}\ \mathrm{cm^{-3}}\). The electron occupation at \(k=0\) is already 0.20 and 0.84 at these densities, so the example is only marginally nondegenerate; the local exponents are −1.48 and −1.33.

## Band-structure and photon corrections

**Light holes.** Bulk GaAs has a light-hole band at the same edge. Its two states are \(\sqrt{2/3}\,Z\!\uparrow-(X+iY)\!\downarrow\!/\sqrt6\) and \(\sqrt{2/3}\,Z\!\downarrow+(X-iY)\!\uparrow\!/\sqrt6\). A spin-up electron has strength \(2P^2/3\) to the first and \(P^2/3\) to the second, again \(P^2\) in total; spin down exchanges the two. Both bands therefore have the same \(W_0\) and share one hole fugacity. Summing \(R\) and \(p\) over the bands \(v\) multiplies \(B_3\) by

\[
\frac{\sum_v m_{r,v}^{3/2}\big/\sum_v m_v^{3/2}}
{(m_r/m_h)^{3/2}} .
\]

Temperature cancels, so the exponent survives. For a light-hole mass of \(0.08\,m_0\) the factor is 1.40. Light holes add little to the hole density, but their narrower spread in \(\mathbf k\), close to that of the electrons, makes a matching pair more likely.

**Heavy-hole mass.** Real heavy-hole bands are anisotropic. As a sensitivity estimate, isotropic masses of 0.40 and \(0.70\,m_0\) multiply \(B_3\) by 1.34 and 0.64. Warped bands with Luttinger parameters \(\gamma_1,\gamma_2,\gamma_3=6.98,\,2.06,\,2.93\) give a density-of-states mass of \(0.61\,m_0\), a factor 0.76 for heavy holes alone, and a light-hole factor of 1.41 on top of it.

**Nonparabolicity.** Let \(E(1+\alpha E)=\epsilon\), where \(\epsilon=\hbar^2k^2/2m_e\). To first order \(E=\epsilon-\alpha\epsilon^2\), and the Boltzmann factor gains \(1+\alpha\epsilon^2/k_BT\). In three dimensions \(\langle\epsilon^2\rangle=\tfrac{15}{4}(k_BT)^2\) for the electrons. For the recombining pairs it is smaller by \((m_r/m_e)^2\), because the hole factor narrows the distribution. With the two-band estimate \(\alpha=(1-m_e/m_0)^2/E_g=0.613\ \mathrm{eV^{-1}}\) and \(k_BT=25.85\) meV, \(n\) rises by 5.9% and \(R\) at fixed fugacities by 4.6%. Their ratio gives the factor 0.988 on \(B_3\); the full integrals give 0.987. This keeps the matrix element fixed. The band mixing that causes nonparabolicity also reduces the s character of the electron state; in an eight-band model this lowers \(B_3\) by a further 2.4%, which nearly cancels the photon-energy gain below.

**Photon energy.** For constant \(P\) and \(n_r\), \(W\propto\omega=E_g+\hbar^2k^2/2m_r\). The pair weight \(e^{-\hbar^2k^2/2m_rk_BT}\) gives \(k_BT/2\) per dimension, so \(B_d\) gains \(1+dk_BT/(2E_g)\), here 1.027. A gap drift of roughly −0.45 meV/K acts the other way. Since \(W_0\propto E_g\), it changes the exponent by \((T/E_g)(dE_g/dT)=-0.095\) at 300 K. Gap drift and photon energy together raise the ratio \(B_3(300\,\mathrm K)/B_3(400\,\mathrm K)\) from 1.54 to 1.57. Photon momentum changes \(B_3\) by 0.2%.

## From a thin well to bulk

With the same \(W_0\) and masses at 300 K, the ideal coefficients are \(B_2=3.02\times10^{-4}\) cm²/s and \(B_1=5.3\times10^2\) cm/s. They multiply sheet and line densities. In a well of width \(w\), sheet densities are \(w\) times volume densities, so the equivalent volume coefficient is \(B_2w\). For \(w=8\) nm this is \(2.4\times10^{-10}\) cm³/s.

Higher subbands reduce this value. For infinite walls \(E_j=\pi^2\hbar^2j^2/(2mw^2)\), and electron and hole envelopes overlap when their indices are equal. Define \(S(m)=\sum_j e^{-E_j/k_BT}\). The densities acquire \(S(m_e)\) and \(S(m_h)\), while the rate acquires \(S(m_r)\), since inverse masses add:

\[
B_{2,\mathrm{eff}}=B_2\,\frac{S(m_r)}{S(m_e)S(m_h)} .
\]

In a wide well the sum becomes an integral, and \(S(m)\to w(mk_BT/2\pi\hbar^2)^{1/2}\). The ratio tends to \(\Lambda/w\), so \(B_{2,\mathrm{eff}}w\to B_2\Lambda=B_3\). The exponent is −1 when one subband of each kind is occupied and tends to −3/2 when many are. At \(w=2000\) nm and 300 K, the subband sum agrees with \(B_3\) within 1%.

For the 8 nm well the factor is 0.779. The confinement shift of 99.4 meV divides in inverse proportion to mass, giving the hole 11.7 meV. Its second subband lies three times that, 35 meV, above the first, with relative population \(e^{-35/25.85}=0.26\). Those holes have few electron partners. Their share grows with temperature, so the local exponent of \(B_{2,\mathrm{eff}}\) at 300 K is −1.35 for this well, nearer the bulk value than −1. In the same model it is −1.10 at 5 nm, overshoots to −1.55 at 20 nm and returns to −1.51 at 200 nm. In an 8 nm square wire the sums factorize and the factor is \(0.779^2=0.607\). The shift also raises \(W_0\) by 7% in the well and 14% in the wire, if \(P\) and \(n_r\) stay fixed.

These numbers use infinite walls and one isotropic hole mass, which a real GaAs well does not have. In a real well the heavy-hole and light-hole subbands mix, which alters the in-plane hole masses and hence both the factor on \(B_2\) and the exponent; this mixing is not included here. With finite barriers typical of Al\(_{0.3}\)Ga\(_{0.7}\)As (offsets near 0.23 and 0.14 eV), the confinement shift is about 49 meV. With the isotropic hole mass, barrier masses 0.092 and \(0.55\,m_0\) and bound states only, the squared ground-state overlap is 0.97, the factor on \(B_2\) is 0.65 and the exponent −1.45.

## Coulomb attraction

Attraction raises the probability of finding an electron and a hole together. Let \(\phi_\nu\) and \(E_\nu\) be the relative states and energies of a pair. A pair with \(\mathbf K=0\) has emission amplitude proportional to \(\sum_{\mathbf k}\phi_\nu(\mathbf k)=\sqrt V\phi_\nu(0)\). To leading order in the fugacities, and with \(n,p\) counted as uncorrelated carriers, \(B_d\) is multiplied by

\[
g=\left(\frac{2\pi\hbar^2}{m_rk_BT}\right)^{d/2}
\sum_\nu|\phi_\nu(0)|^2e^{-E_\nu/k_BT}.
\]

For free pairs the sum is the earlier Gaussian integral, and \(g=1\).

In three dimensions the hydrogen solution gives bound s states with \(|\phi_j(0)|^2=1/(\pi a^3j^3)\) and energies \(-\mathrm{Ry}/j^2\). Here \(a\) and Ry are the exciton radius and Rydberg. Scattering states at energy \(E\) are enhanced by \(x/(1-e^{-x})\), with \(x=2\pi\sqrt{\mathrm{Ry}/E}\). For static permittivity 12.9, \(\mathrm{Ry}=4.83\) meV and \(a=11.6\) nm. At 300 K the bound part is 1.62 and the scattering part 3.29, so \(g=4.91\). Diagonalizing the radial pair Hamiltonian gives the same total within 0.1%.

This is large although \(k_BT\) is over five times Ry. The high-temperature expansion explains why. For small \(x\) the enhancement is \(1+x/2\). With \(\varepsilon=E/k_BT\) and thermal weight \((2/\sqrt\pi)\sqrt\varepsilon\,e^{-\varepsilon}\), \(\langle\varepsilon^{-1/2}\rangle=2/\sqrt\pi\), so

\[
g\simeq1+2\sqrt{\frac{\pi\,\mathrm{Ry}}{k_BT}} .
\]

The correction falls only as the square root of \(\mathrm{Ry}/k_BT\). These two terms give 2.5 at 300 K, so higher terms also matter there. The bound part is of higher order, \((\mathrm{Ry}/k_BT)^{3/2}\). Neglecting attraction thus requires \(k_BT\gg4\pi\,\mathrm{Ry}\), about 61 meV here, a condition not met at 300 K. The approach is slow: the unscreened \(g\) is still about 1.4 at ten times this energy and 1.1 at a hundred times.

At \(n=p=10^{17}\ \mathrm{cm^{-3}}\) the Debye length, 9.6 nm, is shorter than the exciton radius, so the unscreened value is unsuitable. A static Debye potential gives \(g=3.40\). Near 300 K the local exponent is −2.33 without screening and −1.84 with Debye screening at fixed density, instead of −1.5. The Debye model is marginal here: a Debye sphere holds 0.74 carriers, and the electron thermal length, 16.6 nm, exceeds the screening length. Dynamic screening, and any wavevector dependence beyond the Debye form, are not included in this estimate. The leading order in the fugacities is marginal too, since \(n(2\pi\hbar^2/m_rk_BT)^{3/2}=0.55\). The values depend on the permittivity: with 10.9 instead of 12.9, the unscreened and Debye factors become 6.7 and 4.2. In a strictly two-dimensional gas the unscreened factor on \(B_2\) is about 15; this zero-thickness limit is not an estimate for an 8 nm well.

## Use in a device model

For a bulk GaAs emitter the input values are typical but rough, and the ideal \(B_3\) has the expected order of magnitude, \(10^{-10}\) cm³/s. That agreement does not validate the free-carrier assumption. Coulomb attraction moves the coefficient most, by a factor 3.4 in the Debye model at \(10^{17}\ \mathrm{cm^{-3}}\) and 300 K. This factor depends on density (4.7 at \(10^{15}\), 4.3 at \(10^{16}\), about 2.2 at \(10^{18}\ \mathrm{cm^{-3}}\)), so near \(10^{17}\ \mathrm{cm^{-3}}\) the rate grows as about \(n^{1.85}\) rather than \(n^2\). The light-hole factor is 1.4, and the spread of heavy-hole masses considered above changes the result by a similar amount. These factors were found separately and should not simply be multiplied, since the exciton parameters depend on the hole band. With a separate Debye factor for each band and no Coulomb mixing between them, the combined factor at \(10^{17}\ \mathrm{cm^{-3}}\) is 4.3 rather than the product 4.7, which shortens the initial lifetime from 58 to about 13 ns. Reabsorption in a real device lowers the net loss below \(R\) and must be treated with the device optics.

Where the ideal assumptions are adequate, a reference coefficient is transferred by

\[
B_d(T)=B_d(T_{\mathrm{ref}})
\left(\frac{T_{\mathrm{ref}}}{T}\right)^{d/2}.
\]

For \(d<3\) this requires the second subbands of both carriers to lie several \(k_BT\) above the first, which the 8 nm well does not satisfy at 300 K. With infinite walls, a hole spacing of 3 or 5 \(k_BT\) at 300 K gives \(B_2(300\,\mathrm K)/B_2(400\,\mathrm K)=1.41\) or 1.36 instead of 1.33. Barrier states must also stay empty: with the finite barriers above, 15 nm thick on each side and their carriers counted, the one-mass model gives exponents between −1.46 and −1.78 for widths of 2, 3, 5 and 8 nm. If thermal generation keeps its equilibrium value, the net rate is \(B_d(np-n_i^2)\), with \(n_i\) evaluated at the same \(T\); it then vanishes in equilibrium. When a measured coefficient already contains Coulomb enhancement, the ideal exponent does not describe its full temperature dependence. In the Debye model at \(10^{17}\ \mathrm{cm^{-3}}\), for instance, \(B_3(300\,\mathrm K)/B_3(400\,\mathrm K)\) is 1.71 rather than 1.54.

## Computed values

```
Inputs (rough GaAs): m_e, m_h, m_light = 0.067 0.5 0.08 m0
gap, Kane energy = 1.42 25.0 eV
refractive index, static permittivity = 3.6 12.9
density n=p = 1.0e+17 cm^-3; T = 300 K
kT = 25.85 meV
reduced mass = 0.0591 m0; total mass = 0.567 m0
P^2 = 0.4594 a.u.
W0 = 4.471e-08 a.u. = 1.848e+09 s^-1
1/W0 = 0.541 ns
Lambda(300 K) = 5.715 nm
B_3(200 K) = 3.170e-10 cm^3/s
B_3(300 K) = 1.725e-10 cm^3/s
B_3(400 K) = 1.121e-10 cm^3/s
B_3(300 K) = 2.816e-02 a.u.
ideal B_2(300 K) = 3.019e-04 cm^2/s
ideal B_1(300 K) = 5.282e+02 cm/s
exponents from state sums, d=1,2,3: -0.50000 -1.00000 -1.50000
R = B_3 n p = 1.725e+24 cm^-3 s^-1
initial lifetime 1/(B_3 n) = 58.0 ns
Neglected effects: factors on B_3 at 300 K unless stated
light holes: 1.396
heavy mass 0.40 m0: 1.338
heavy mass 0.70 m0: 0.636
degeneracy at n=p=1e+17 cm^-3: 0.987
degeneracy at n=p=1e+18 cm^-3: 0.884
nonparabolicity coefficient = 0.613 eV^-1
conduction-band nonparabolicity: 0.987
photon energy above gap: 1.0273
photon momentum: 0.99826
gap drift input = -0.45 meV/K
gap drift, change of exponent: -0.095
exciton Rydberg = 4.83 meV
exciton radius = 11.55 nm
Debye length = 9.60 nm
Coulomb 3D unscreened: bound part 1.620, scattering part 3.292
Coulomb 3D unscreened total: 4.912
Coulomb 3D Debye-screened: 3.398
3D exponent, unscreened Coulomb: -2.328
3D exponent, screened at fixed density: -1.841
Coulomb strict 2D unscreened, factor on B_2: 14.85
well and wire width = 8.0 nm
higher subbands: factor on B_2 0.779, on B_1 0.607
confinement shift per confined axis = 99.4 meV
W0 factor from shift: well 1.070, wire 1.140
```
